Neutral dwell times of an oxide trap with a metastable state

**Problem**

A single electron trap in the gate oxide of a small n-channel transistor switches the drain current between two levels. The lower level belongs to the charged state C, in which the trap holds an extra electron. The upper level belongs to a neutral trap, which has two structural states, N and M. They produce the same current, so the record cannot tell them apart.

Charge is exchanged only between C and N. The neutral trap can also rearrange thermally between N and M. The four rates are

e for C → N,  k for N → C,  a for N → M,  b for M → N.

All are positive and constant, which requires fixed gate bias and temperature, and each depends only on the present state. A neutral dwell is an uninterrupted stay at the upper current level.

(a) Write the three-state rate matrix. From it derive the survival probability S(t) of a neutral dwell and its probability density f(t). Show that both exponentials have positive weight.

(b) Find the mean and variance of the neutral dwell time. Is the weight of the slow exponential the fraction of dwells that visit M?

(c) Discuss the limits of slow and of rapid exchange between N and M.

(d) Can a, b and k be recovered from the dwell distribution? Does the record prove the chain C–N–M? What changes if M can also exchange charge directly?

(e) Evaluate the results at 300 K for 1/k = 20 ms, 1/e = 5 ms, and a and b given by an attempt frequency of 10¹³ s⁻¹ with barriers of 0.72 eV (N → M) and 0.75 eV (M → N). Estimate the main effects left out.

**Solution**

**(a) Rate matrix and dwell distribution**

Let p = (p_C, p_N, p_M) be a row vector of probabilities, and let Q_ij be the rate from i to j. Then dp/dt = pQ. Each diagonal element is minus the total rate out of its state, so rows sum to zero:

Q =
[ −e  e  0 ]
[ k  −(k+a)  a ]
[ 0  b  −b ]

A neutral dwell begins when C discharges, which puts the trap in N. It ends at the next capture. We therefore follow the neutral states alone and do not let probability return from C. Let n(t) and m(t) be the probabilities that the dwell is still running at time t and that the trap is in N or M. The lower right block of Q gives

dn/dt = −(k+a)n + bm
dm/dt = an − bm
n(0) = 1, m(0) = 0.

The survival probability is S = n + m. Adding the equations cancels the internal transitions:

dS/dt = −kn, so f = −dS/dt = kn.

A solution proportional to exp(−λt) requires

(k+a−λ)(b−λ) − ab = 0.

Expanding the product, the terms +ab and −ab cancel, leaving

P(λ) = λ² − (k+a+b)λ + kb = 0.

Its discriminant can be written as a sum of two non-negative terms:

(k+a+b)² − 4kb = (k+a−b)² + 4ab.

Since 4ab > 0, the roots are real and distinct:

λ± = ½{k+a+b ± √[(k+a+b)² − 4kb]}.

Their sum k+a+b and product kb are positive, so both roots are positive. Hence

S(t) = w₊ exp(−λ₊t) + w₋ exp(−λ₋t).

Two initial conditions fix the weights. A dwell has not ended at t = 0, and its initial ending rate is k because it starts in N:

w₊ + w₋ = 1
λ₊w₊ + λ₋w₋ = k.

Subtracting λ₋ times the first equation from the second gives w₊. Subtracting the second from λ₊ times the first gives w₋:

w₊ = (k−λ₋)/(λ₊−λ₋)
w₋ = (λ₊−k)/(λ₊−λ₋).

The density is

f(t) = w₊λ₊ exp(−λ₊t) + w₋λ₋ exp(−λ₋t).

For the signs, evaluate the polynomial at k:

P(k) = k² − k² − ak − bk + kb = −ak < 0.

An upward parabola is negative only between its roots, so λ₋ < k < λ₊. Both weights are therefore positive.

The charged level contains one state, so charged dwells remain exponential with mean 1/e. Successive neutral dwells are independent because each starts afresh in N.

**(b) Moments and the meaning of the slow weight**

Integrating by parts, the mean dwell time is τ = ∫₀^∞ S dt. Define I_N = ∫n dt and I_M = ∫m dt over the same range. Integrating dS/dt = −kn gives −1 = −kI_N. Integrating the equation for m, which vanishes at both ends, gives 0 = aI_N − bI_M. Thus

I_N = 1/k, I_M = a/(kb), τ = (1 + a/b)/k.

The total time spent in N during a dwell has mean 1/k, as it would without M. The second state only adds waiting time.

The second moment is ⟨t²⟩ = 2∫tS dt. Let J_N = ∫tn dt and J_M = ∫tm dt. Multiply the equations for S and m by t and integrate, using parts on the left:

−τ = −kJ_N
−I_M = aJ_N − bJ_M.

Therefore J_N = τ/k and

J_M = (aJ_N + I_M)/b = aτ/(kb) + a/(kb²).

Adding the two, and using (1+a/b)/k = τ,

J_N + J_M = τ² + a/(kb²).

The variance is twice this sum minus τ²:

var(t) = τ² + 2a/(kb²).

With τ² = (a+b)²/(k²b²), the relative variance is

var(t)/τ² = 1 + 2ak/(a+b)².

A single exponential would give 1, so the excess measures the spread caused by M.

Now consider the fraction v of dwells that visit M at least once. The first departure from N leads to M with probability

v = a/(a+k).

To compare this with w₋, set x = λ₊ − k − a. The sum of the roots gives λ₋ = b − x. Also,

P(k+a) = (k+a)² − (k+a+b)(k+a) + kb = −ab < 0,

so k+a lies below λ₊ and x > 0. Since λ₋ > 0, also x < b. In terms of x,

w₋ = (a+x)/(k+a−b+2x),

where the denominator is λ₊−λ₋. Subtracting v over a common denominator leaves the numerator

(a+x)(a+k) − a(k+a−b+2x) = xk + a(b−x).

Hence

w₋ − v = [xk + a(b−x)] / [(a+k)(λ₊−λ₋)] > 0.

The slow weight always exceeds the visited fraction in this chain. An exponential component is a decay mode of the coupled pair N and M, not a label attached to individual dwells. Likewise λ₋ = b − x is smaller than b. When b < k, the reason is repeated visits: after returning to N, the trap may enter M again before it captures an electron. When b > k, λ₋ lies below b simply because it lies below k.

**(c) Limits**

Slow return. From (λ−k−a)(λ−b) = ab at λ = λ₊,

x(k+a−b+x) = ab.

If b ≪ k+a, then x ≈ ab/(k+a), and to leading order

λ₊ ≈ k+a, λ₋ ≈ kb/(k+a), w₋ ≈ a/(k+a).

Here the slow weight does approach the visited fraction. If also a ≪ k and b ≪ e, the record shows bursts of switching separated by long neutral pauses. Each time the trap is in N, the next event is a capture with probability 1−v or a visit to M with probability v. The mean number of captures between visits is therefore

(1−v)/v = k/a.

As b → 0 the slow rate vanishes. A fraction a/(a+k) of the dwells then never end, and the mean diverges.

Rapid exchange. Let a and b be much larger than k, at fixed a/b. The sum and product of the roots give

λ₊ ≈ a+b, λ₋ ≈ kb/(a+b).

Then w₊ = (k−λ₋)/(λ₊−λ₋) is of order k/(a+b) and tends to zero. The trap crosses between N and M many times before a capture. It spends a fraction b/(a+b) of its neutral time in N, and that fraction multiplies k. One exponential remains in S, although two neutral states exist. In f the fast term keeps a finite height w₊λ₊ ≈ ka/(a+b), which maintains f(0) = k, but it lasts only a time of order 1/(a+b) and its area w₊ vanishes.

If a → 0 at fixed b ≠ k, the roots approach k and b, and the component with rate b loses its weight. The ordinary two-state trap is recovered. If instead b = k, the roots differ by √(a²+4ak) and merge as a → 0, so the two components cannot be told apart even though both keep appreciable weight. Seeing two exponentials thus needs both well-separated rates and two appreciable weights.

**(d) What the record determines**

If the chain C–N–M is assumed, the two decay rates and one independent weight determine the three neutral rates:

k = w₊λ₊ + w₋λ₋
b = λ₊λ₋/k
a = λ₊ + λ₋ − k − b.

The first relation is f(0) = k. The others are the product and sum of the roots.

The chain itself is not proved by the record. Consider a star in which C connects to two neutral states that do not exchange with each other. Let C enter them at rates ew₊ and ew₋, and let them return to C at rates λ₊ and λ₋. The total discharge rate is again e. A neutral dwell starts in the two states with probabilities w₊ and w₋, so it has the same S(t). Successive dwells are independent in both models. The complete two-level signal therefore has the same statistics, and a record at one bias and temperature cannot separate them.

Next keep the exchange between N and M, but let both exchange charge with C. There are still two neutral states and in general two exponentials. Their weights are non-negative if detailed balance holds. To see this, let π_i be the equilibrium probabilities, r_ij the rates, R = r_CN + r_CM, and u_i = r_Ci/R the probability that a dwell starts in i. With B the neutral block,

f(t) = Σ_ij u_i [exp(Bt)]_ij r_jC.

Detailed balance gives r_jC = π_C R u_j/π_j. It also makes the matrix H_ij = √π_i B_ij/√π_j symmetric. Substitution yields

f(t) = π_C R Σ_ij g_i [exp(Ht)]_ij g_j, g_i = u_i/√π_i.

In the eigenvectors of H, every exponential is multiplied by a squared projection of g, so no coefficient is negative.

A driven cycle C → M → N → C breaks this condition. Each dwell is then a wait with rate b followed by one with rate k, and for b ≠ k

S(t) = [k exp(−bt) − b exp(−kt)]/(k−b).

One weight is negative. With the values of part (e), the weights are 1.053 and −0.053. Positivity is thus a property of the chain or of detailed balance, not of every three-state trap.

**(e) Numerical evaluation**

The thermal rates follow from a = 10¹³ s⁻¹ exp(−0.72 eV/k_BT), and similarly for b:

k = 50.00 s⁻¹, a = 8.027 s⁻¹, b = 2.515 s⁻¹.

Their sum is 60.542 s⁻¹ and kb = 125.75 s⁻². The roots are

λ± = ½[60.542 ± √(60.542² − 4×125.75)] s⁻¹
λ₊ = 58.39 s⁻¹, λ₋ = 2.154 s⁻¹.

The decay times are 17.1 ms and 464 ms. The weights are

w₊ = (50.00−2.154)/(58.388−2.154) = 0.851
w₋ = (58.388−50.00)/(58.388−2.154) = 0.149.

The fraction of dwells visiting M is 8.027/58.027 = 0.138, slightly below w₋. The slow decay time also exceeds the 398 ms mean duration of one stay in M, because of repeated visits.

The mean neutral dwell is

τ = (1 + 8.027/2.515)/(50.00 s⁻¹) = 83.8 ms.

The slow component supplies 0.149×464/83.8 = 0.83 of this mean, despite its small weight. The relative variance is

1 + 2×8.027×50.00/(10.542)² = 8.22.

Between visits to M there are on average k/a = 6.2 captures. The trap is charged for 5/(5+83.8) = 5.6 % of the time.

A simulated trajectory of all three states, observed only through its charge, contained 345,064 neutral dwells. Their mean was 83.3 ms. The table compares survival probabilities; the last column is a single exponential with the same mean of 83.8 ms.

| t | derived S | simulated S | single exponential |
|---|---|---|---|
| 10 ms | 0.6205 | 0.6198 | 0.888 |
| 50 ms | 0.1798 | 0.1789 | 0.551 |
| 200 ms | 0.0970 | 0.0961 | 0.092 |
| 1000 ms | 0.0173 | 0.0170 | 6.6×10⁻⁶ |

The single exponential has too few short dwells and almost no very long ones. Near 200 ms the two laws nearly agree, so a comparison at that time alone would hide the difference.

A histogram in ln t shows the two components more directly. Its density is tf(t), because dt = t d(ln t). Each component contributes wλt exp(−λt), which peaks at t = 1/λ. The calculated sum has peaks near 17 and 464 ms and a valley near 130 ms. A 100 s record contains about 1126 neutral dwells on average, of which the slow weight represents 168. Counting scatter of order √168 would be about 8 % of that number.

The mean times also affect an inferred trap level. For exchange with a channel in equilibrium, a two-state trap obeys

E_T − E_F = k_BT ln(e/k),

with state degeneracies absorbed in E_T. If 1/τ is used in place of k, the inferred level rises by

k_BT ln(1+a/b) = 37 meV.

This is an error in the C–N level. The shifted value correctly describes the occupancy of C relative to N and M together.

**Omitted effects and the real device**

The parameters are rough values for a trap in an HfO₂/SiO₂ transistor, chosen so that its switching is visible in a laboratory record; they do not describe an identified defect. Trap times in such stacks spread over many decades. Take 0.5 nm SiO₂ and 2.0 nm HfO₂ with relative permittivities 3.9 and 20, a gate of 60 × 30 nm², and 0.5 V across the oxide. One electron at the channel interface would shift the threshold by 2.3 mV; at 0.2 nm inside the HfO₂, the position used below, the shift would be 0.9 mV.

Temperature has a strong effect. At 300 K, a changes by 9.3 % per kelvin. If k has an assumed activation energy of 0.50 eV, then at 398 K the decay times become 0.065 and 0.83 ms, and the slow weight 0.67. The room-temperature distribution cannot be carried over to a hot device.

Real defects may also break the assumption that M never charges directly. Suppose M captures at 1 % of k, with the reverse rate set by detailed balance and all other rates held fixed. The slow rate rises from 2.15 to 2.65 s⁻¹, by 23 %, and its weight becomes 0.178. The added capture rate, 0.5 s⁻¹, is small beside k but not beside b. The inversion of part (d), which assumes the chain, would then return k = 48.5, a = 9.38 and b = 3.19 s⁻¹ instead of 50.0, 8.03 and 2.52 s⁻¹, with nothing in the shape of S(t) to signal the error. A metastable charged state is a further possibility; it would in general make the charged dwells non-exponential too.

Tunnelling through the barrier between N and M raises both a and b by about 11 % in the leading quantum correction, if the barrier frequency equals the attempt frequency. The slow rate then becomes 2.35 s⁻¹. If the barriers are classical energy differences, quantising the vibration in each well raises the rates by a further factor of similar size. If a neighbouring trap charged, its whole 2.3 mV step acted on this trap's level, and e stayed fixed, k would change by about 9 %. This step treats the charge as spread over the gate area; a very close neighbour could act more strongly.

With samples every 0.1 ms, 0.5 % of neutral and 2.0 % of charged dwells are shorter than the sampling interval and may be missed. A missed charged dwell joins two neutral dwells into one.

Exchange with the gate between C and N adds to the rates without changing the form of S(t). At zero bias it adds to k and e in the same proportion; once the gate Fermi level lies a few tenths of an eV below the channel's, capture from the gate is negligible and almost only e grows. For a trap 0.2 nm inside the HfO₂, a rectangular-barrier estimate gives a gate-to-channel tunnelling ratio of 0.07. It uses barriers of 3.1 eV in SiO₂ and 1.5 eV in HfO₂, with masses of 0.5 and 0.2 electron masses, and ignores the oxide field. For an electron at the channel band edge, the assumed 0.5 V lowers the barriers towards the gate and raises the ratio to about 0.25, so gate exchange need not be negligible. These ratios are order-of-magnitude estimates only: an HfO₂ mass of 0.1 gives 1.0 without and 2.3 with the field, and a mass of 0.3 gives 0.01 and 0.04. Under bias the gate and channel have different Fermi levels, so the trap-level formula is then approximate; a gate coupling of 0.25 times the channel's would raise the inferred level by about 7 meV.

The oxide fields are 5.6 MV/cm in SiO₂ and 1.1 MV/cm in HfO₂, below rough breakdown fields of 10 and 4 MV/cm. The model does not include the creation of new traps during long stress. The numerical output gives the remaining intermediate values.

Calculated quantities

```
temperature 300 K, attempt frequency 1e+13 1/s
barriers N->M 0.72 eV, M->N 0.75 eV
capture time from N 20 ms, emission time 5 ms
rates k 50.00, e 200.00, a 8.027, b 2.515 1/s
sum k+a+b 60.542 1/s, product k*b 125.75 1/s^2
decay rates fast 58.388, slow 2.1538 1/s
decay times fast 17.13 ms, slow 464.3 ms
weights fast 0.8508, slow 0.1492
fraction of neutral dwells visiting M 0.1383
mean sojourn in M 397.6 ms
mean neutral dwell 83.83 ms
share of mean from slow part 0.8262
variance/mean^2 8.223
captures per visit to M: k/a 6.229, simulated 6.281
charged fraction of time 0.0563
apparent trap-level shift 37.0 meV
simulated neutral dwells 345064, mean 83.29 ms
S(10 ms): formula 0.6205, simulated 0.6198, single exp. of same mean 8.88e-01
S(50 ms): formula 0.1798, simulated 0.1789, single exp. of same mean 5.51e-01
S(200 ms): formula 0.0970, simulated 0.0961, single exp. of same mean 9.20e-02
S(1000 ms): formula 0.0173, simulated 0.0170, single exp. of same mean 6.59e-06
ln t histogram peaks 17 and 462 ms, valley 129 ms
heights: peaks 0.318, 0.055, valley 0.035
100 s record: 1126 neutral dwells, slow-weight share 168
rates recovered from samples: k 50.000, a 8.027, b 2.515 1/s
driven-cycle weights -0.0530, 1.0530
tunnelling factor on a and b 1.107, slow rate 2.346 1/s
change of a per kelvin 9.3 %
at 398 K, capture barrier 0.50 eV: k 5851, a 7635, b 3184 1/s
  decay times 0.0647, 0.8302 ms, slow weight 0.674
M charging directly at 1 % of k: slow rate 2.651 1/s, slow weight 0.1780
shorter than 0.1 ms: neutral 0.50 %, charged 1.98 %
stack SiO2 0.5 nm, HfO2 2.0 nm, permittivities 3.9, 20, EOT 0.89 nm
gate area 60 x 30 nm2, oxide voltage 0.5 V
one-charge step 2.29 mV, change of k by a neighbour at most about 9 %
fields SiO2 5.6, HfO2 1.1 MV/cm
tunnel barriers SiO2 3.1, HfO2 1.5 eV; masses 0.5, 0.2 m_e
trap 0.2 nm inside HfO2: gate/channel tunnelling ratio 0.074
```
